# Choosing Determinants or Spin-Adapted Functions for Three Open Shells: verification in Python

```python
"""
Result under test: three singly occupied orbitals with spin projection 1/2.
D_i is the determinant with the beta spin in open orbital i, spin orbitals
written in orbital order. In the basis (D_1, D_2, D_3), in units of hbar^2,
    S^2 = (3/4) * identity + (matrix of ones),
with one quartet (15/4) and two doublets (3/4).
For a Hamiltonian with common orbitals and exchange integrals K_ij:
    E(quartet)  = Q - K_12 - K_13 - K_23
    E(doublets) = Q +/- R,
    R^2 = ((K_12-K_13)^2 + (K_12-K_23)^2 + (K_13-K_23)^2) / 2
Q is the sum of all spin-independent terms.
Example: CH radical, configuration sigma(1) pi_x(1) pi_y(1), where
a = K(sigma,pi) and b = K(pi_x,pi_y).
"""
import numpy as np
from scipy import constants
from pyscf import gto, scf, ao2mo, fci, symm, dft
from pyscf.fci import cistring

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]


def annihilators(n_orbitals):
    """Fermion matrices; mode 2p is orbital p alpha, mode 2p+1 is p beta."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    operators = []
    for mode in range(2 * n_orbitals):
        matrix = np.eye(1)
        for k in range(2 * n_orbitals):
            factor = parity if k < mode else lower if k == mode else np.eye(2)
            matrix = np.kron(matrix, factor)
        operators.append(matrix)
    return operators


def spin_operators(ops, orbitals):
    """S_plus, S_z and S^2 = Sx^2 + Sy^2 + Sz^2 of the listed orbitals."""
    plus = sum(ops[2*p].T @ ops[2*p+1] for p in orbitals)
    s_z = 0.5 * sum(ops[2*p].T @ ops[2*p] - ops[2*p+1].T @ ops[2*p+1]
                    for p in orbitals)
    s_x = (plus + plus.T) / 2
    s_y = (plus - plus.T) / 2j
    squared = s_x @ s_x + s_y @ s_y + s_z @ s_z
    assert np.abs(squared.imag).max() < 1e-12
    return plus, s_z, squared.real


def determinant(ops, modes):
    """Creation operators in the given order acting on the vacuum."""
    state = np.zeros(ops[0].shape[0])
    state[0] = 1.0
    for mode in reversed(modes):
        state = ops[mode].T @ state
    return state


def open_determinants(ops, first_open, alpha_first=False):
    """Columns D_1, D_2, D_3; orbitals below first_open are closed."""
    columns = []
    closed = list(range(2 * first_open))
    for beta in range(3):
        modes = [2 * (first_open + p) + int(p == beta) for p in range(3)]
        if alpha_first:
            modes.sort(key=lambda m: (m % 2, m))
        columns.append(determinant(ops, closed + modes))
    return np.array(columns).T


def hamiltonian(ops, h1, eri):
    """Second-quantised Hamiltonian; eri[p,q,r,s] = (pq|rs)."""
    n = len(h1)
    excite = [[ops[2*p].T @ ops[2*q] + ops[2*p+1].T @ ops[2*q+1]
               for q in range(n)] for p in range(n)]
    total = sum(h1[p, q] * excite[p][q] for p in range(n) for q in range(n))
    for p in range(n):
        for q in range(n):
            for r in range(n):
                for s in range(n):
                    pair = excite[p][q] @ excite[r][s]
                    if q == r:
                        pair = pair - excite[p][s]
                    total = total + 0.5 * eri[p, q, r, s] * pair
    return total


def formula_levels(h1, eri):
    """Q, exchange matrix and the three energies from the derived formula."""
    coulomb = np.einsum("iijj->ij", eri)
    exchange = np.einsum("ijji->ij", eri)
    q = np.trace(h1) + coulomb[0, 1] + coulomb[0, 2] + coulomb[1, 2]
    k12, k13, k23 = exchange[0, 1], exchange[0, 2], exchange[1, 2]
    r = np.sqrt(((k12-k13)**2 + (k12-k23)**2 + (k13-k23)**2) / 2)
    return q, exchange, np.array([q - k12 - k13 - k23, q - r, q + r])


# ---- spin matrix from the operator definition, one closed shell included
ops4 = annihilators(4)
s_plus, s_z, s_squared = spin_operators(ops4, range(4))
dets = open_determinants(ops4, 1)
spin_matrix = dets.T @ s_squared @ dets
assert np.allclose(s_z @ dets, 0.5 * dets)
assert np.allclose(s_squared @ dets, dets @ spin_matrix)
assert np.allclose(spin_matrix, 0.75 * np.eye(3) + np.ones((3, 3)))
spin_values = np.linalg.eigvalsh(spin_matrix)
assert np.allclose(spin_values, [0.75, 0.75, 3.75])

quartet = np.ones(3) / np.sqrt(3)
pair_singlet = np.array([0.0, 1.0, -1.0]) / np.sqrt(2)
pair_triplet = np.array([2.0, -1.0, -1.0]) / np.sqrt(6)
functions = np.array([quartet, pair_singlet, pair_triplet]).T
assert np.allclose(functions.T @ functions, np.eye(3))
assert np.allclose(s_squared @ dets @ functions,
                   dets @ functions @ np.diag([3.75, 0.75, 0.75]))
assert np.allclose(s_plus @ dets @ functions[:, 1:], 0)
all_alpha = determinant(ops4, [0, 1, 2, 4, 6])
assert np.allclose(s_plus @ dets, np.outer(all_alpha, np.ones(3)))

# spin of the pair formed by the second and third open orbitals
pair_squared = dets.T @ spin_operators(ops4, [2, 3])[2] @ dets
pair_spins = [v @ pair_squared @ v for v in (pair_singlet, pair_triplet)]
assert np.allclose(pair_spins, [0.0, 2.0])

# any rotation of the doublet pair is again a pair of doublets
angle = 0.7
rotated = np.cos(angle) * pair_singlet + np.sin(angle) * pair_triplet
assert np.allclose(s_squared @ dets @ rotated, 0.75 * dets @ rotated)

# writing alpha spin orbitals first reverses the sign of D_2 only
dets_alpha = open_determinants(ops4, 1, alpha_first=True)
matrix_alpha = dets_alpha.T @ s_squared @ dets_alpha
flip = np.diag([1.0, -1.0, 1.0])
assert np.allclose(dets_alpha, dets @ flip)
assert np.allclose(np.linalg.eigvalsh(matrix_alpha), spin_values)

# projectors against the eigenvectors found numerically
vectors = np.linalg.eigh(spin_matrix)[1]
project_quartet = (spin_matrix - 0.75 * np.eye(3)) / 3
project_doublet = (3.75 * np.eye(3) - spin_matrix) / 3
assert np.allclose(project_quartet, np.outer(vectors[:, 2], vectors[:, 2]))
assert np.allclose(project_doublet, vectors[:, :2] @ vectors[:, :2].T)

# ---- energy formula for random integrals with three unequal exchanges
ops3 = annihilators(3)
dets3 = open_determinants(ops3, 0)
rng = np.random.default_rng(4)
h_random = rng.normal(size=(3, 3))
h_random = h_random + h_random.T
factors = rng.normal(size=(5, 3, 3))
factors = factors + factors.transpose(0, 2, 1)
eri_random = np.einsum("lpq,lrs->pqrs", factors, factors)
block = dets3.T @ hamiltonian(ops3, h_random, eri_random) @ dets3
q_random, k_random, levels_random = formula_levels(h_random, eri_random)
assert np.ptp([k_random[0, 1], k_random[0, 2], k_random[1, 2]]) > 0.1
assert np.allclose(np.linalg.eigvalsh(block), np.sort(levels_random))
assert np.allclose(block @ quartet, levels_random[0] * quartet)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    assert np.isclose(block[i, i], q_random - k_random[j, k])
    assert np.isclose(block[i, j], -k_random[i, j])

# ---- CH radical: quartet orbitals
bond_length = 1.10
mol = gto.M(atom=[["C", (0, 0, 0)], ["H", (0, 0, bond_length)]],
            basis="6-31g*", spin=3, symmetry="C2v", verbose=0)
mf = scf.ROHF(mol)
mf.irrep_nelec = {"A1": (3, 2), "B1": (1, 0), "B2": (1, 0)}
mf.conv_tol = 1e-12
mf.conv_tol_grad = 1e-7
mf.kernel()
assert mf.converged
coefficients = np.array(mf.mo_coeff)
occupation = np.array(mf.mo_occ)
energies = np.array(mf.mo_energy)
labels = np.array(symm.label_orb_symm(mol, mol.irrep_id, mol.symm_orb,
                                     coefficients))
closed = sorted(np.where(occupation == 2)[0], key=lambda i: energies[i])
opened = sorted(np.where(occupation == 1)[0], key=lambda i: labels[i])
empty = list(np.where(occupation == 0)[0])
assert [int(labels[i]) for i in opened] == [0, 2, 3]
order = closed + opened + empty
orbitals = coefficients[:, order]
labels = labels[order]


def active_integrals(n_closed, n_active):
    """Integrals of active orbitals in the field of closed orbitals."""
    core = orbitals[:, :n_closed]
    active = orbitals[:, n_closed:n_closed + n_active]
    density = 2 * core @ core.T
    h_core = mf.get_hcore()
    coulomb, exchange = scf.hf.get_jk(mol, density)
    fock = h_core + coulomb - exchange / 2
    constant = mol.energy_nuc() + 0.5 * np.sum(density * (h_core + fock))
    eri = ao2mo.restore(1, ao2mo.kernel(mol, active), n_active)
    return constant, active.T @ fock @ active, eri


constant, h_open, eri_open = active_integrals(2, 3)
h_full = hamiltonian(ops3, h_open, eri_open)
block = dets3.T @ h_full @ dets3
q_ch, k_ch, levels_ch = formula_levels(h_open, eri_open)
a, b = k_ch[0, 1], k_ch[1, 2]
assert abs(k_ch[0, 1] - k_ch[0, 2]) < 1e-6
assert np.abs(h_full @ dets3 - dets3 @ block).max() < 1e-6
coupled = functions.T @ block @ functions
assert np.abs(coupled - np.diag(np.diag(coupled))).max() < 1e-6
e_quartet, e_delta, e_sigma = np.diag(coupled)
assert abs(e_quartet + constant - mf.e_tot) < 1e-7
assert abs(e_delta - e_quartet - (a + 2 * b)) < 1e-6
assert abs(e_sigma - e_quartet - 3 * a) < 1e-6
assert np.allclose(np.sort([e_quartet, e_delta, e_sigma]),
                   np.sort(levels_ch), atol=1e-6)
flip_sigma = block[0, 0] - e_quartet
flip_pi = block[1, 1] - e_quartet
assert abs(flip_sigma - 2 * a) < 1e-6 and abs(flip_pi - a - b) < 1e-6

# the Delta level must occur twice among all nine determinants
number = np.diag(sum(op.T @ op for op in ops3))
projection = np.diag(spin_operators(ops3, range(3))[1])
sector = np.where(np.isclose(number, 3) & np.isclose(projection, 0.5))[0]
assert len(sector) == 9
all_levels = np.linalg.eigvalsh(h_full[np.ix_(sector, sector)])
assert np.sum(np.abs(all_levels - e_delta) < 1e-5) == 2

# ---- neglected correlation and relaxation: frozen-core full CI
n_active = orbitals.shape[1] - 1
ci_constant, h_ci, eri_ci = active_integrals(1, n_active)


def full_ci(irrep, roots):
    solver = fci.direct_spin1_symm.FCI(mol)
    solver.verbose = 0
    solver.max_cycle = 150
    solver.conv_tol = 1e-9
    result = solver.kernel(h_ci, eri_ci, n_active, (3, 2), nroots=roots,
                           orbsym=labels[1:], wfnsym=irrep,
                           ecore=ci_constant)
    assert np.all(solver.converged)
    return result


ci_energies, ci_vectors = full_ci(1, 3)
n_alpha = cistring.num_strings(n_active, 3)
n_beta = cistring.num_strings(n_active, 2)
ci_states = {}
for energy, vector in zip(ci_energies, ci_vectors):
    vector = np.array(vector).reshape(n_alpha, n_beta)
    spin = fci.spin_op.spin_square0(vector, n_active, (3, 2))[0]
    amplitudes = []
    for beta in (1, 2, 3):
        alpha_bits = 1 + sum(2**p for p in (1, 2, 3) if p != beta)
        row = cistring.str2addr(n_active, 3, alpha_bits)
        column = cistring.str2addr(n_active, 2, 1 + 2**beta)
        amplitudes.append(vector[row, column])
    if abs(spin - 3.75) < 1e-3:
        name = "quartet"
    else:
        assert abs(spin - 0.75) < 1e-3
        name = "delta" if abs(amplitudes[0]) < 1e-3 else "sigma"
        if name == "sigma":
            assert abs(amplitudes[0]) > 0.5
    ci_states[name] = (energy, np.sum(np.square(amplitudes)))
assert set(ci_states) == {"quartet", "delta", "sigma"}
assert all(weight > 0.5 for _, weight in ci_states.values())
ci_delta = ci_states["delta"][0] - ci_states["quartet"][0]
ci_sigma = ci_states["sigma"][0] - ci_states["quartet"][0]
pi_energy = float(np.ravel(full_ci(2, 1)[0])[0])
quartet_above_pi = ci_states["quartet"][0] - pi_energy

# ---- neglected spin-orbit coupling: bare carbon nucleus, pi orbitals
pi_x, pi_y = orbitals[:, 3], orbitals[:, 4]
with mol.with_rinv_at_nucleus(0):
    angular = mol.intor("int1e_prinvxp", comp=3)
inverse_cube = abs(pi_x @ angular[2] @ pi_y)
grid = dft.gen_grid.Grids(mol)
grid.level = 4
grid.build()
pi_values = mol.eval_gto("GTOval_sph", grid.coords) @ pi_x
distance = np.linalg.norm(grid.coords - mol.atom_coord(0), axis=1)
safe = distance > 1e-10
quadrature = np.sum(grid.weights[safe] * pi_values[safe]**2
                    / distance[safe]**3)
assert abs(inverse_cube / quadrature - 1) < 2e-3
spin_orbit = (constants.fine_structure**2 / 2 * mol.atom_charge(0)
              * inverse_cube * HARTREE_EV)
gas_temperature = 2500.0
thermal = constants.k * gas_temperature / constants.e

# ---- printed numbers
ev = HARTREE_EV
print("S^2 matrix, orbital order (hbar^2):")
for row in spin_matrix:
    print("  " + "  ".join(f"{x:5.2f}" for x in row))
print("S^2 eigenvalues (hbar^2):", np.round(spin_values, 4))
print("S^2 matrix, alpha spin orbitals first (hbar^2):")
for row in matrix_alpha:
    print("  " + "  ".join(f"{x:5.2f}" for x in row))
print("Quartet coefficients:", np.round(quartet, 4))
print("Doublet, pair 2-3 singlet:", np.round(pair_singlet, 4))
print("Doublet, pair 2-3 triplet:", np.round(pair_triplet, 4))
print(f"Quartet weight of one determinant: {project_quartet[0, 0]:.4f}")
print(f"Doublet weight of one determinant: {project_doublet[0, 0]:.4f}")
print(f"CH bond length: {bond_length:.2f} angstrom")
print(f"Basis functions (6-31G*): {orbitals.shape[1]}")
print(f"ROHF quartet total energy: {mf.e_tot:.6f} hartree")
print(f"a = K(sigma,pi): {a*ev:.4f} eV")
print(f"b = K(pi_x,pi_y): {b*ev:.4f} eV")
print("Model energies above the quartet:")
print(f"  doublet Delta, a+2b: {(e_delta-e_quartet)*ev:.4f} eV")
print(f"  doublet Sigma-, 3a: {(e_sigma-e_quartet)*ev:.4f} eV")
print(f"  determinant, beta on sigma, 2a: {flip_sigma*ev:.4f} eV")
print(f"  determinant, beta on pi, a+b: {flip_pi*ev:.4f} eV")
print(f"Doublet splitting, model: {(e_sigma-e_delta)*ev:.4f} eV")
print("Frozen-core full CI, same basis, above the quartet:")
print(f"  doublet Delta: {ci_delta*ev:.4f} eV")
print(f"  doublet Sigma-: {ci_sigma*ev:.4f} eV")
print(f"Doublet splitting, full CI: {(ci_sigma-ci_delta)*ev:.4f} eV")
print("Full CI minus model:")
print(f"  Delta gap: {(ci_delta-e_delta+e_quartet)*ev:+.4f} eV")
print(f"  Sigma- gap: {(ci_sigma-e_sigma+e_quartet)*ev:+.4f} eV")
print("Weight of the three determinants in full CI:")
for name in ("quartet", "delta", "sigma"):
    print(f"  {name}: {ci_states[name][1]:.4f}")
print(f"Quartet minus doublet Pi, full CI: {quartet_above_pi*ev:.4f} eV")
print(f"Unscreened spin-orbit constant: {spin_orbit*1000:.2f} meV")
print(f"Rough plasma gas temperature: {gas_temperature:.0f} K")
print(f"Thermal energy kT: {thermal:.4f} eV")
print("all good")
```

It prints:

```
S^2 matrix, orbital order (hbar^2):
   1.75   1.00   1.00
   1.00   1.75   1.00
   1.00   1.00   1.75
S^2 eigenvalues (hbar^2): [0.75 0.75 3.75]
S^2 matrix, alpha spin orbitals first (hbar^2):
   1.75  -1.00   1.00
  -1.00   1.75  -1.00
   1.00  -1.00   1.75
Quartet coefficients: [0.5774 0.5774 0.5774]
Doublet, pair 2-3 singlet: [ 0.      0.7071 -0.7071]
Doublet, pair 2-3 triplet: [ 0.8165 -0.4082 -0.4082]
Quartet weight of one determinant: 0.3333
Doublet weight of one determinant: 0.6667
CH bond length: 1.10 angstrom
Basis functions (6-31G*): 16
ROHF quartet total energy: -38.273676 hartree
a = K(sigma,pi): 1.7622 eV
b = K(pi_x,pi_y): 0.8025 eV
Model energies above the quartet:
  doublet Delta, a+2b: 3.3672 eV
  doublet Sigma-, 3a: 5.2867 eV
  determinant, beta on sigma, 2a: 3.5245 eV
  determinant, beta on pi, a+b: 2.5647 eV
Doublet splitting, model: 1.9195 eV
Frozen-core full CI, same basis, above the quartet:
  doublet Delta: 2.6712 eV
  doublet Sigma-: 2.9709 eV
Doublet splitting, full CI: 0.2997 eV
Full CI minus model:
  Delta gap: -0.6960 eV
  Sigma- gap: -2.3158 eV
Weight of the three determinants in full CI:
  quartet: 0.9647
  delta: 0.9389
  sigma: 0.8502
Quartet minus doublet Pi, full CI: 0.4539 eV
Unscreened spin-orbit constant: 6.54 meV
Rough plasma gas temperature: 2500 K
Thermal energy kT: 0.2154 eV
all good
```
